# A Wilson-mass Dirac discretization for nanotube transistors without spurious carriers: verification in Python

```python
"""
Result under test: central differences for the 1D massive Dirac equation
    H = -i HV sigma_x d/dx + DELTA sigma_z + U(x)
double the carriers and the transmission. A Wilson mass r*t*(1-cos(k a)) sigma_z
removes the false copy. With r = 1, t(t+DELTA) = (HV/a)^2 and U sampled at
x +- a/4 the lattice model converges to the continuum at second order in a.
HV: hbar*velocity (eV nm); DELTA: half gap (eV); a: mesh (nm); t: hopping (eV).
Schemes: central   = no Wilson mass
         plain     = Wilson r=1, t=HV/a, U at the site
         matched   = Wilson r=1, matched t, U at the site
         staggered = Wilson r=1, matched t, U at x +- a/4
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

one = np.eye(2, dtype=complex)
sx = np.array([[0, 1], [1, 0]], dtype=complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)

# Rough typical values for a semiconducting carbon nanotube transistor
HV = 0.55
LATTICE = 0.246
TUBE_INDEX = 17
TEMPERATURE = 300.0
DEGENERACY = 4
DIAMETER = TUBE_INDEX * LATTICE / np.pi
DELTA = 2 * HV / (3 * DIAMETER)
KT = const.k * TEMPERATURE / const.e
CHANNEL, WIDTH, HALF_SPAN = 15.0, 2.0, 28.0
SOURCE_EDGE, CHANNEL_EDGE, DRAIN_BIAS = -0.10, 0.02, 0.40


def fermi(energy, mu):
    return expit(-(energy - mu) / KT)


def blocks(r, t):
    """On-site block and block H[j, j+1]."""
    return (DELTA + r * t) * sz, -0.5 * t * (1j * sx + r * sz)


def scheme(name, a):
    t = HV / a
    if name == "central":
        return blocks(0.0, t)
    if name in ("matched", "staggered"):
        t = -DELTA / 2 + np.sqrt(t**2 + DELTA**2 / 4)
    return blocks(1.0, t)


def sample(name, potential, x, a):
    if name == "staggered":
        return (potential(x + a / 4)[:, None, None] * (one + sy) / 2
                + potential(x - a / 4)[:, None, None] * (one - sy) / 2)
    return potential(x)[:, None, None] * one


def chain(onsite, hop, pot, ring):
    n = len(pot)
    h = np.zeros((n, 2, n, 2), dtype=complex)
    j = np.arange(n)
    h[j, :, j, :] = onsite + pot
    left = j if ring else j[:-1]
    right = (left + 1) % n
    h[left, :, right, :] = hop
    h[right, :, left, :] = hop.conj().T
    return h.reshape(2 * n, 2 * n)


def flat(n):
    return np.zeros((n, 2, 2), dtype=complex)


# ---- Dispersion: diagonalized rings against the closed formula
a0 = 0.4
t0 = HV / a0
u_ring = 1 - np.cos(2 * np.pi * np.arange(40) / 40)
for r in (0.0, 0.5, 1.0, 1.3):
    levels = np.linalg.eigvalsh(chain(*blocks(r, t0), flat(40), True))
    squared = (DELTA**2 + 2 * t0 * (t0 + r * DELTA) * u_ring
               + (r**2 - 1) * t0**2 * u_ring**2)
    assert np.allclose(levels[40:], np.sort(np.sqrt(squared)), atol=1e-10)
levels = np.linalg.eigvalsh(chain(*scheme("matched", a0), flat(40), True))
formula = np.sqrt(DELTA**2 + 4 * t0**2 * np.sin(np.pi * np.arange(40) / 40)**2)
assert np.allclose(levels[40:], np.sort(formula), atol=1e-10)

# ---- Hidden symmetry of central differences, in a random potential
rng = np.random.default_rng(3)
random_pot = rng.normal(size=20)[:, None, None] * one
parity = np.kron(np.diag((-1.0) ** np.arange(20)), sz)
commutators = []
for r in (0.0, 1.0):
    h = chain(*blocks(r, t0), random_pot, True)
    commutators.append(np.abs(h @ parity - parity @ h).max())
assert commutators[0] < 1e-12 and commutators[1] > 0.1

# ---- At r=1 the sigma_y basis gives one chain with alternating hops
plus = np.array([1, 1j]) / np.sqrt(2)
minus = np.array([1, -1j]) / np.sqrt(2)
onsite, hop = blocks(1.0, t0)
assert np.allclose(hop, -t0 * np.outer(plus, minus.conj()))
assert np.isclose(plus.conj() @ onsite @ minus, DELTA + t0)
assert abs(plus.conj() @ onsite @ plus) < 1e-12


def upper_band(onsite, hop, theta):
    phase = np.exp(1j * theta)[:, None, None]
    return np.linalg.eigvalsh(onsite + hop * phase
                              + hop.conj().T * phase.conj())[:, 1]


# ---- Smallest Wilson parameter without a zone-boundary minimum
r_safe = (-DELTA + np.sqrt(DELTA**2 + 8 * t0**2)) / (4 * t0)
theta_half = np.linspace(0, np.pi, 401)
assert np.diff(upper_band(*blocks(1.03 * r_safe, t0), theta_half)).min() > 0
assert np.diff(upper_band(*blocks(0.97 * r_safe, t0), theta_half)).min() < 0

# ---- Wrong sign of r binds false midgap states at hard ends
end_states = []
for r in (1.0, -1.0):
    levels = np.linalg.eigvalsh(chain(*blocks(r, t0), flat(100), False))
    end_states.append(int(np.sum(np.abs(levels) < DELTA / 2)))
assert end_states == [0, 2]


# ---- Carrier density of a uniform tube
def continuum_density(mu, half_gap=DELTA):
    value = quad(lambda k: fermi(np.hypot(half_gap, HV * k), mu), 0, 4,
                 epsabs=1e-12, epsrel=1e-10, limit=200)[0]
    return DEGENERACY / np.pi * value


MU_SOURCE = DELTA - SOURCE_EDGE      # Fermi level above midgap in the source
RING = 80.0


def ring_density(name, a):
    n = int(round(RING / a))
    levels = np.linalg.eigvalsh(chain(*scheme(name, a), flat(n), True))
    return DEGENERACY * fermi(levels[levels > 0], MU_SOURCE).sum() / RING


def boundary_share(name, a):
    """Share of electrons with |k| > pi/(2a), from the Fourier weights."""
    n = int(round(RING / a))
    levels, vec = np.linalg.eigh(chain(*scheme(name, a), flat(n), True))
    weight = np.abs(np.fft.fft(vec.reshape(n, 2, -1), axis=0, norm="ortho"))**2
    outer = np.abs(np.fft.fftfreq(n)) > 0.25 + 1e-9
    filled = np.where(levels > 0, fermi(levels, MU_SOURCE), 0.0)
    return (filled * weight[outer].sum(axis=(0, 1))).sum() / filled.sum()


n_exact = continuum_density(MU_SOURCE)
n_mesh = {(s, a): ring_density(s, a)
          for s in ("central", "plain", "matched") for a in (0.4, 0.2)}
n_order = {s: np.log2(abs(n_mesh[s, 0.4] - n_exact)
                      / abs(n_mesh[s, 0.2] - n_exact))
           for s in ("plain", "matched")}
share_central = boundary_share("central", 0.4)
share_wilson = boundary_share("matched", 0.4)
assert abs(n_mesh["central", 0.2] / n_exact - 2) < 0.02
assert abs(share_central - 0.5) < 1e-6 and share_wilson < 1e-6
assert abs(n_order["plain"] - 1) < 0.25
assert abs(n_order["matched"] - 2) < 0.25


# ---- Bound level in a Gaussian well: lattice against continuum shooting
WELL_DEPTH, WELL_SIGMA = 0.30, 1.5


def well(x):
    return -WELL_DEPTH * np.exp(-x**2 / (2 * WELL_SIGMA**2))


def lattice_level(name, a):
    n = int(round(40 / a))
    x = (np.arange(n) - (n - 1) / 2) * a
    h = chain(*scheme(name, a), sample(name, well, x, a), False)
    levels = np.linalg.eigvalsh(h)
    return levels[levels > -DELTA + 1e-6][0]


def shooting(energy):
    def slope(x, y):
        e = energy - well(x)
        return [-(e + DELTA) * y[1] / HV, (e - DELTA) * y[0] / HV]
    end = solve_ivp(slope, (0, 12), [1.0, 0.0], method="DOP853",
                    rtol=1e-10, atol=1e-12).y[:, -1]
    return end[1] * (energy + DELTA) - np.sqrt(DELTA**2 - energy**2) * end[0]


level_mesh = {(s, a): lattice_level(s, a)
              for s in ("plain", "matched", "staggered") for a in (0.2, 0.1)}
guess = level_mesh["staggered", 0.1]
level_exact = brentq(shooting, guess - 0.03, min(guess + 0.03, DELTA - 1e-6),
                     xtol=1e-11)
level_order = {s: np.log2(abs(level_mesh[s, 0.2] - level_exact)
                          / abs(level_mesh[s, 0.1] - level_exact))
               for s in ("plain", "matched", "staggered")}
assert abs(level_order["plain"] - 1) < 0.3
assert abs(level_order["matched"] - 1) < 0.3
assert abs(level_order["staggered"] - 2) < 0.3


# ---- Transistor: midgap energy along the tube, source Fermi level at zero
def device(x):
    source = SOURCE_EDGE - DELTA
    middle = CHANNEL_EDGE - DELTA
    drain = source - DRAIN_BIAS
    return (source
            + (middle - source) * (1 + np.tanh((x + CHANNEL / 2) / WIDTH)) / 2
            + (drain - middle) * (1 + np.tanh((x - CHANNEL / 2) / WIDTH)) / 2)


def surface(energy, block, outward, inward):
    """Surface Green function of a half-infinite lead by decimation."""
    z = (energy + 1e-7j)[:, None, None] * one
    bulk = np.broadcast_to(block, z.shape).copy()
    edge = bulk.copy()
    alpha = np.broadcast_to(outward, z.shape).copy()
    beta = np.broadcast_to(inward, z.shape).copy()
    for _ in range(45):
        g = np.linalg.inv(z - bulk)
        forth, back = alpha @ g @ beta, beta @ g @ alpha
        edge = edge + forth
        bulk = bulk + forth + back
        alpha, beta = alpha @ g @ alpha, beta @ g @ beta
    return np.linalg.inv(z - edge)


def lattice_transmission(name, a, energy):
    onsite, hop = scheme(name, a)
    hop_back = hop.conj().T
    n = int(round(2 * HALF_SPAN / a))
    x = -HALF_SPAN + (np.arange(n) + 0.5) * a
    pot = sample(name, device, x, a)
    lead_l = onsite + device(-HALF_SPAN) * one
    lead_r = onsite + device(HALF_SPAN) * one
    sigma_l = hop_back @ surface(energy, lead_l, hop_back, hop) @ hop
    sigma_r = hop @ surface(energy, lead_r, hop, hop_back) @ hop_back
    z = energy[:, None, None] * one
    g = np.linalg.inv(z - onsite - pot[0] - sigma_l)
    across = g
    for j in range(1, n):
        matrix = z - onsite - pot[j] - hop_back @ g @ hop
        if j == n - 1:
            matrix = matrix - sigma_r
        g = np.linalg.inv(matrix)
        across = g @ hop_back @ across
    gamma_l = 1j * (sigma_l - sigma_l.conj().transpose(0, 2, 1))
    gamma_r = 1j * (sigma_r - sigma_r.conj().transpose(0, 2, 1))
    product = gamma_r @ across @ gamma_l @ across.conj().transpose(0, 2, 1)
    return np.trace(product, axis1=1, axis2=2).real


def continuum_transmission(energy):
    """Integrate the differential equation from drain to source."""
    e_r, e_l = energy - device(HALF_SPAN), energy - device(-HALF_SPAN)
    q_r, q_l = np.sqrt(e_r**2 - DELTA**2), np.sqrt(e_l**2 - DELTA**2)

    def slope(x, y):
        top, low = y.reshape(2, -1)
        e = energy - device(x)
        return 1j / HV * np.concatenate([(e + DELTA) * low, (e - DELTA) * top])
    start = np.concatenate([q_r, e_r - DELTA]).astype(complex)
    end = solve_ivp(slope, (HALF_SPAN, -HALF_SPAN), start, method="DOP853",
                    rtol=1e-9, atol=1e-11).y[:, -1].reshape(2, -1)
    incoming = (end[0] / q_l + end[1] / (e_l - DELTA)) / 2
    return (q_r * (e_r - DELTA)
            / (np.abs(incoming)**2 * q_l * (e_l - DELTA)))


x_fine = np.linspace(-HALF_SPAN, HALF_SPAN, 20001)
barrier_top = device(x_fine).max() + DELTA
nodes, weights = np.polynomial.legendre.leggauss(60)
energy, measure = [], []
for low, high in ((SOURCE_EDGE, barrier_top), (barrier_top, 0.40)):
    energy.append((high + low) / 2 + (high - low) / 2 * nodes)
    measure.append((high - low) / 2 * weights)
energy, measure = np.concatenate(energy), np.concatenate(measure)
window = measure * (fermi(energy, 0.0) - fermi(energy, -DRAIN_BIAS))
to_microamp = DEGENERACY * const.e**2 / const.h * 1e6

t_exact = continuum_transmission(energy)
current_exact = to_microamp * np.sum(window * t_exact)
tunnel_share = np.sum((window * t_exact)[:60]) / np.sum(window * t_exact)
meshes = (0.4, 0.2, 0.1)
current, t_error = {}, {}
for name in ("central", "plain", "staggered"):
    copies = 2 if name == "central" else 1
    for a in meshes:
        t_mesh = lattice_transmission(name, a, energy)
        current[name, a] = to_microamp * np.sum(window * t_mesh)
        t_error[name, a] = np.abs(t_mesh - copies * t_exact).max()
t_order = {s: np.log2(t_error[s, 0.2] / t_error[s, 0.1])
           for s in ("plain", "staggered")}
assert t_error["central", 0.1] < 0.04
assert abs(current["central", 0.1] / current_exact - 2) < 0.02
assert abs(t_order["plain"] - 1) < 0.3
assert abs(t_order["staggered"] - 2) < 0.3

# ---- Gate feedback on the false carriers
OXIDE, PERMITTIVITY, GATE = 3.0, 16.0, 0.50
capacitance = (2 * np.pi * const.epsilon_0 * PERMITTIVITY
               / np.log(1 + 2 * OXIDE / DIAMETER))
theta = 2 * np.pi * np.arange(800) / 800


def gated(density):
    def balance(phi):
        return capacitance * (GATE - phi) - const.e * 1e9 * density(phi)
    phi = brentq(balance, 0.0, GATE)
    return phi, density(phi)


def mesh_density(name, a):
    band = upper_band(*scheme(name, a), theta)
    return lambda mu: DEGENERACY / a * np.mean(fermi(band, mu))


gate_exact = gated(continuum_density)
gate_central = gated(mesh_density("central", 0.2))
gate_wilson = gated(mesh_density("staggered", 0.2))
assert 1 < gate_central[1] / gate_exact[1] < 2
assert abs(gate_wilson[1] / gate_exact[1] - 1) < 0.01

# ---- Sizes of effects outside the model
second_subband = continuum_density(MU_SOURCE, 2 * DELTA) / n_exact
gamma = 2 * HV / (np.sqrt(3) * LATTICE)
k_fermi = np.sqrt(MU_SOURCE**2 - DELTA**2) / HV


def graphene_band(k):
    c = np.cos(np.pi * np.arange(1, TUBE_INDEX) / TUBE_INDEX)
    return gamma * np.sqrt(1 - 4 * np.cos(np.sqrt(3) * k * LATTICE / 2) * c
                           + 4 * c**2).min()


edge_lattice, fermi_lattice = graphene_band(0.0), graphene_band(k_fermi)
assert abs(edge_lattice / DELTA - 1) < 0.05
SCREENING, PATH_ACOUSTIC, PATH_OPTICAL = 8.0, 300.0, 15.0
coulomb = const.e / (4 * np.pi * const.epsilon_0 * SCREENING * DIAMETER * 1e-9)
peak_field = np.abs(np.gradient(device(x_fine), x_fine)).max() * 10
overlap = (barrier_top - 2 * DELTA) - (SOURCE_EDGE - DRAIN_BIAS)

print(f"hbar*v = {HV:.3f} eV nm; tube ({TUBE_INDEX},0), d = {DIAMETER:.3f} nm")
print(f"half gap = {DELTA:.4f} eV; gap = {2*DELTA:.4f} eV")
print(f"T = {TEMPERATURE:.0f} K, kT = {KT:.5f} eV; degeneracy = {DEGENERACY}")
print(f"channel = {CHANNEL:.1f} nm; junction tanh width = {WIDTH:.1f} nm")
print(f"source edge = {SOURCE_EDGE:.2f} eV; drain bias = {DRAIN_BIAS:.2f} V")
print(f"barrier top above source Fermi level = {barrier_top:.4f} eV")
print(f"mesh 0.4 nm: HV/a = {t0:.4f} eV; smallest safe r = {r_safe:.4f}")
for a in (0.4, 0.2):
    t_match = -DELTA / 2 + np.sqrt((HV / a)**2 + DELTA**2 / 4)
    print(f"a = {a} nm: matched t = {t_match:.4f} eV, "
          f"zone-boundary energy = {DELTA + 2*t_match:.4f} eV")
print(f"commutator, central / Wilson = {commutators[0]:.1e} / "
      f"{commutators[1]:.2f} eV")
print(f"midgap end states, r=+1 / r=-1: {end_states[0]} / {end_states[1]}")
print(f"source density, continuum = {n_exact:.5f} per nm")
for a in (0.4, 0.2):
    print(f"a = {a} nm density (per nm): central {n_mesh['central', a]:.5f}, "
          f"plain {n_mesh['plain', a]:.5f}, matched {n_mesh['matched', a]:.5f}")
print(f"density order: plain {n_order['plain']:.2f}, "
      f"matched {n_order['matched']:.2f}")
print(f"share at |k|>pi/2a: central {share_central:.4f}, "
      f"Wilson {share_wilson:.1e}")
print(f"well: depth {WELL_DEPTH:.2f} eV, sigma {WELL_SIGMA:.1f} nm; "
      f"level = {level_exact:.6f} eV")
for s in ("plain", "matched", "staggered"):
    print(f"level error {s}: a=0.2 nm {1e3*(level_mesh[s,0.2]-level_exact):.4f}"
          f" meV, a=0.1 nm {1e3*(level_mesh[s,0.1]-level_exact):.4f} meV, "
          f"order {level_order[s]:.2f}")
print(f"current, continuum = {current_exact:.4f} uA")
for a in meshes:
    print(f"a = {a} nm current (uA): central {current['central', a]:.4f}, "
          f"plain {current['plain', a]:.4f}, "
          f"staggered {current['staggered', a]:.4f}")
for a in meshes:
    print(f"a = {a} nm max T error: central-2T {t_error['central', a]:.5f}, "
          f"plain {t_error['plain', a]:.5f}, "
          f"staggered {t_error['staggered', a]:.5f}")
print(f"transmission order: plain {t_order['plain']:.2f}, "
      f"staggered {t_order['staggered']:.2f}")
print(f"oxide {OXIDE:.1f} nm, permittivity {PERMITTIVITY:.0f}: "
      f"C = {capacitance*1e9:.4f} nF/m; gate = {GATE:.2f} V from midgap")
for label, result in (("continuum", gate_exact), ("central", gate_central),
                      ("Wilson", gate_wilson)):
    print(f"gated tube, {label}: phi = {result[0]:.4f} V, "
          f"n = {result[1]:.4f} per nm")
print(f"gated overcount, central = {gate_central[1]/gate_exact[1]:.3f}")
print(f"second / first subband density, Dirac bands = {second_subband:.2e}")
print(f"graphene-lattice half gap = {edge_lattice:.4f} eV")
print(f"at k = {k_fermi:.4f} per nm: Dirac {MU_SOURCE:.4f} eV, "
      f"graphene lattice {fermi_lattice:.4f} eV")
print(f"Coulomb energy at distance d, screening {SCREENING:.0f} = "
      f"{coulomb:.3f} eV")
print(f"fast-electron acoustic backscattering, rough path {PATH_ACOUSTIC:.0f} nm = "
      f"{CHANNEL/(CHANNEL+PATH_ACOUSTIC):.3f}")
print(f"optical emission bound, rough path {PATH_OPTICAL:.0f} nm = "
      f"{1-np.exp(-CHANNEL/PATH_OPTICAL):.3f}")
print(f"share of current below barrier top = {tunnel_share:.4f}")
print(f"peak channel field = {peak_field:.3f} MV/cm")
print(f"channel valence top minus drain conduction edge = {overlap:.4f} eV")
print("every check passed")
```

Running it gives:

```
hbar*v = 0.550 eV nm; tube (17,0), d = 1.331 nm
half gap = 0.2754 eV; gap = 0.5509 eV
T = 300 K, kT = 0.02585 eV; degeneracy = 4
channel = 15.0 nm; junction tanh width = 2.0 nm
source edge = -0.10 eV; drain bias = 0.40 V
barrier top above source Fermi level = 0.0197 eV
mesh 0.4 nm: HV/a = 1.3750 eV; smallest safe r = 0.6588
a = 0.4 nm: matched t = 1.2442 eV, zone-boundary energy = 2.7638 eV
a = 0.2 nm: matched t = 2.6157 eV, zone-boundary energy = 5.5069 eV
commutator, central / Wilson = 0.0e+00 / 1.38 eV
midgap end states, r=+1 / r=-1: 0 / 2
source density, continuum = 0.57602 per nm
a = 0.4 nm density (per nm): central 1.16010, plain 0.52651, matched 0.57701
a = 0.2 nm density (per nm): central 1.15402, plain 0.54938, matched 0.57626
density order: plain 0.89, matched 2.01
share at |k|>pi/2a: central 0.5000, Wilson 1.7e-28
well: depth 0.30 eV, sigma 1.5 nm; level = 0.124738 eV
level error plain: a=0.2 nm 2.9073 meV, a=0.1 nm 1.4928 meV, order 0.96
level error matched: a=0.2 nm -2.0738 meV, a=0.1 nm -1.0468 meV, order 0.99
level error staggered: a=0.2 nm -0.0177 meV, a=0.1 nm -0.0044 meV, order 2.00
current, continuum = 1.3092 uA
a = 0.4 nm current (uA): central 2.6171, plain 1.2899, staggered 1.3097
a = 0.2 nm current (uA): central 2.6180, plain 1.2990, staggered 1.3093
a = 0.1 nm current (uA): central 2.6182, plain 1.3040, staggered 1.3092
a = 0.4 nm max T error: central-2T 0.00241, plain 0.07604, staggered 0.00037
a = 0.2 nm max T error: central-2T 0.00060, plain 0.03979, staggered 0.00009
a = 0.1 nm max T error: central-2T 0.00015, plain 0.02033, staggered 0.00002
transmission order: plain 0.97, staggered 2.00
oxide 3.0 nm, permittivity 16: C = 0.5217 nF/m; gate = 0.50 V from midgap
gated tube, continuum: phi = 0.3513 V, n = 0.4841 per nm
gated tube, central: phi = 0.3108 V, n = 0.6162 per nm
gated tube, Wilson: phi = 0.3513 V, n = 0.4842 per nm
gated overcount, central = 1.273
second / first subband density, Dirac bands = 6.90e-04
graphene-lattice half gap = 0.2802 eV
at k = 0.4639 per nm: Dirac 0.3754 eV, graphene lattice 0.3694 eV
Coulomb energy at distance d, screening 8 = 0.135 eV
fast-electron acoustic backscattering, rough path 300 nm = 0.048
optical emission bound, rough path 15 nm = 0.632
share of current below barrier top = 0.1123
peak channel field = 1.300 MV/cm
channel valence top minus drain conduction edge = -0.0312 eV
every check passed
```
